# Second-order field shift of the ground subband in a hard-wall film: a program that tests the result

```python
"""Ground-subband shift of a hard-wall film in a weak uniform transverse field.

Result under test, in atomic units, energy measured from the midplane band edge:
    shift = -C * m * F**2 * L**4,   C = (15 - pi**2) / (24 * pi**4)
m: effective mass / electron mass; F: slope of the potential energy F*z;
L: film thickness, |z| < L/2; f = m*F*L**3: dimensionless field strength.
The next term is c4 * m**3 * F**4 * L**10.
The example is an InP film between aluminium oxide layers, rough parameters.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

mp.mp.dps = 30
pi = np.pi
C = (15 - pi**2) / (24 * pi**4)

# First-order state for m = F = L = 1: differential equation and walls.
z = sp.symbols("z", real=True)
psi0 = sp.sqrt(2) * sp.cos(sp.pi * z)
psi1 = sp.sqrt(2) / (2 * sp.pi**2) * (
    z * sp.cos(sp.pi * z)
    + sp.pi * (z**2 - sp.Rational(1, 4)) * sp.sin(sp.pi * z))
residual = -sp.diff(psi1, z, 2) / 2 - sp.pi**2 * psi1 / 2 + z * psi0
assert sp.simplify(sp.expand(residual)) == 0
for wall in (-sp.Rational(1, 2), sp.Rational(1, 2)):
    assert sp.simplify(psi1.subs(z, wall)) == 0

# The two integrals and the resulting energy, by quadrature.
integral_1 = quad(lambda x: x**2 * np.cos(pi * x)**2, -0.5, 0.5)[0]
integral_2 = quad(lambda x: pi * x * (x**2 - 0.25)
                  * np.sin(pi * x) * np.cos(pi * x), -0.5, 0.5)[0]
assert abs(integral_1 - (1 / 24 - 1 / (4 * pi**2))) < 1e-12
assert abs(integral_2 + 3 / (8 * pi**2)) < 1e-12
energy_integrand = sp.lambdify(z, psi0 * z * psi1, "numpy")
assert abs(quad(energy_integrand, -0.5, 0.5)[0] + C) < 1e-12

# Position matrix in the field-free states of a film of unit thickness.
count = 100
n = np.arange(1, count + 1)
row, col = np.meshgrid(n, n, indexing="ij")
odd_sum = (row + col) % 2 == 1
denominator = np.where(odd_sum, (row**2 - col**2)**2, 1)
position = np.where(odd_sum, -8 * row * col / (pi**2 * denominator), 0.0)
for a, b in ((1, 1), (1, 2), (1, 4), (2, 3), (1, 3)):
    element = quad(lambda x: 2 * x * np.sin(a * pi * (x + 0.5))
                   * np.sin(b * pi * (x + 0.5)), -0.5, 0.5)[0]
    assert abs(element - position[a - 1, b - 1]) < 1e-11
levels = n**2 * pi**2 / 2

# Perturbation sums over the excited states.
gaps = levels[1:] - levels[0]
coupling = position[0, 1:]
second_order = -np.sum(coupling**2 / gaps)
assert abs(second_order + C) < 1e-12
leading_fraction = coupling[0]**2 / gaps[0] / C
first_amplitudes = coupling / gaps
second_vector = position[1:, 1:] @ first_amplitudes
c4 = (-np.sum(second_vector**2 / gaps)
      - second_order * np.sum(first_amplitudes**2))
others = n != 2
second_subband = np.sum(position[1, others]**2
                        / (levels[1] - levels[others]))
assert c4 > 0 and second_subband > 0


def airy_shift(mass, force, width):
    """Shift from the exact hard-wall condition on Airy functions."""
    mass, force, width = map(mp.mpf, (mass, force, width))
    free = mp.pi**2 / (2 * mass * width**2)
    scale = mp.cbrt(2 * mass * force)

    def wall_condition(energy):
        left = scale * (-width / 2 - energy / force)
        right = scale * (width / 2 - energy / force)
        return (mp.airyai(left) * mp.airybi(right)
                - mp.airyai(right) * mp.airybi(left))

    return mp.findroot(wall_condition, (free, free * mp.mpf("0.99"))) - free


def basis_shift(field_free_levels, slope):
    """Ground shift by diagonalization; slope = F*L in the level units."""
    matrix = np.diag(field_free_levels) + slope * position
    return np.linalg.eigvalsh(matrix)[0] - field_free_levels[0]


# Coefficient, powers and next order against the exact Airy condition.
base = airy_shift(1, 0.2, 1)
airy_coefficient = float(-base / mp.mpf(0.2)**2)
assert abs(airy_coefficient / C - 1) < 1e-4
ratio = 1.2
power_m = float(mp.log(airy_shift(ratio, 0.2, 1) / base) / mp.log(ratio))
power_F = float(mp.log(airy_shift(1, 0.2 * ratio, 1) / base) / mp.log(ratio))
power_L = float(mp.log(airy_shift(1, 0.2, ratio) / base) / mp.log(ratio))
assert max(abs(power_m - 1), abs(power_F - 2), abs(power_L - 4)) < 1e-3
assert abs((float(airy_shift(1, 1, 1)) + C) / c4 - 1) < 2e-3
assert abs(basis_shift(levels, 10) / float(airy_shift(1, 10, 1)) - 1) < 1e-7

# Midplane energy falls and lower-corner energy rises, also in strong fields.
strengths = np.array([0.5, 2, 10, 40, 100])
midplane = np.array([basis_shift(levels, f) for f in strengths])
corner = midplane + strengths / 2
assert np.all(midplane < 0) and np.all(np.diff(midplane) < 0)
assert np.all(corner > 0) and np.all(np.diff(corner) > 0)

# Example inputs: round or rough typical values; energies eV, lengths nm.
mass, width, field_MV_cm, temperature = 0.08, 10.0, 0.1, 300.0
gap_eV, eps_film, eps_oxide = 1.34, 12.5, 9.0
barrier, oxide_mass, oxide_width = 2.5, 0.2, 3.0
sheet_cm2, thickness_step, breakdown_MV_cm = 1e11, 0.29, 0.5

hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e9
hbar2_m0 = const.hbar**2 / (const.m_e * const.e) * 1e18
force = field_MV_cm * 1e8 * 1e-9


def law(thickness):
    """Quadratic law evaluated in atomic units and returned in eV."""
    return -C * mass * (force * bohr / hartree)**2 \
        * (thickness / bohr)**4 * hartree


def strength(thickness):
    return mass * force * thickness**3 / hbar2_m0


def exact_shift(thickness):
    return (basis_shift(levels, strength(thickness))
            * hbar2_m0 / (mass * thickness**2))


E1, E2 = levels[:2] * hbar2_m0 / (mass * width**2)
shift = law(width)
fourth = c4 * strength(width)**4 * hbar2_m0 / (mass * width**2)
displacement = 2 * shift / force


def lowest_state(potential, half_masses, step):
    """Finite-difference ground level and density; masses between nodes."""
    hop = hbar2_m0 / (2 * half_masses * step**2)
    value, vector = eigh_tridiagonal(
        hop[:-1] + hop[1:] + potential, -hop[1:-1],
        select="i", select_range=(0, 0))
    return value[0], vector[:, 0]**2 / step


step = 0.02
nodes = np.arange(1, round(width / step)) * step - width / 2
film_masses = np.full(nodes.size + 1, mass)
free_level, free_density = lowest_state(0 * nodes, film_masses, step)
field_level, _ = lowest_state(force * nodes, film_masses, step)
grid_shift = field_level - free_level
assert abs(grid_shift / (shift + fourth) - 1) < 2e-3
assert abs(grid_shift / exact_shift(width) - 1) < 1e-3
weak_level, weak_density = lowest_state(0.1 * force * nodes,
                                        film_masses, step)
weak_position = np.sum(nodes * weak_density) * step
assert abs(weak_position / (0.1 * displacement) - 1) < 1e-3
# Kinetic energy gained is half of the potential energy released.
weak_potential = 0.1 * force * weak_position
weak_kinetic_gain = weak_level - free_level - weak_potential
assert abs(weak_kinetic_gain / (-weak_potential) - 0.5) < 1e-3

thin, thick = 5.0, 20.0
assert abs(exact_shift(thin) / law(thin) - 1) < 1e-3
assert abs(exact_shift(thick)) < 0.9 * abs(law(thick))

# Finite oxide barriers: mass step and continuous dielectric displacement.
half_span = width / 2 + oxide_width
wide = np.arange(1, round(2 * half_span / step)) * step - half_span
between = (np.arange(wide.size + 1) + 0.5) * step - half_span
wide_masses = np.where(np.abs(between) < width / 2, mass, oxide_mass)
outside = np.abs(wide) - width / 2
wall_height = barrier * np.where(np.abs(outside) < step / 4, 0.5,
                                 (outside > 0).astype(float))
tilt = force * np.sign(wide) * (
    np.minimum(np.abs(wide), width / 2)
    + eps_film / eps_oxide * np.maximum(outside, 0))
soft_E1, _ = lowest_state(wall_height, wide_masses, step)
soft_field, _ = lowest_state(wall_height + tilt, wide_masses, step)
soft_shift = soft_field - soft_E1
effective_width = pi * np.sqrt(hbar2_m0 / (2 * mass * soft_E1))
# An effective thickness is approximate: field and barrier alter the walls.
assert abs(law(effective_width) / soft_shift - 1) < 0.10

# Nonparabolic band: E*(1 + alpha*E) equals the parabolic kinetic energy.
alpha = (1 - mass)**2 / gap_eV
parabolic = levels * hbar2_m0 / (mass * width**2)
bent = (np.sqrt(1 + 4 * alpha * parabolic) - 1) / (2 * alpha)
bent_shift = basis_shift(bent, force * width)

# Channel charge, self-consistent; zero is the mean potential of the walls.
charge_field = sheet_cm2 * 1e-14 * const.e / (
    const.epsilon_0 * eps_film) * 1e9
distance = np.abs(nodes[:, None] - nodes[None, :])


def charged_level(slope):
    density = free_density.copy()
    previous = np.inf
    for _ in range(60):
        hartree_potential = charge_field / 2 * (
            width / 2 - distance @ density * step)
        level, new_density = lowest_state(
            slope * nodes + hartree_potential, film_masses, step)
        if abs(level - previous) < 1e-11:
            break
        previous = level
        density = 0.5 * density + 0.5 * new_density
    assert abs(level - previous) < 1e-9
    return level


charged_E1 = charged_level(0.0)
charged_shift = charged_level(force) - charged_E1

# Nearest dielectric images in thick oxide layers.
image_strength = ((eps_film - eps_oxide) / (eps_film + eps_oxide)
                  * const.e / (16 * pi * const.epsilon_0 * eps_film) * 1e9)
image = image_strength * (1 / (width / 2 + nodes) + 1 / (width / 2 - nodes))
image_E1, _ = lowest_state(image, film_masses, step)
image_field, _ = lowest_state(image + force * nodes, film_masses, step)

# Thermal occupation, degeneracy, thickness step and leakage.
kT = const.k * temperature / const.e
excited_ratio = np.exp(-(E2 - E1) / kT)
state_density = mass / (pi * hbar2_m0)
edge_occupation = 1 - np.exp(-sheet_cm2 * 1e-14 / (state_density * kT))
step_E1 = E1 * ((width / (width + thickness_step))**2 - 1)
decay = np.sqrt(2 * oxide_mass * (barrier - E1) / hbar2_m0)
transmission = np.exp(-2 * decay * oxide_width)
leak_width = hbar2_m0 * (pi / width) / (mass * width) * transmission

print(f"Coefficient C: {C:.7f} (dimensionless)")
print(f"C from Airy condition at f=0.2: {airy_coefficient:.7f}")
print(f"Share of C from second subband: {100 * leading_fraction:.2f} %")
print(f"Fitted powers of m, F, L: {power_m:.4f}, {power_F:.4f}, {power_L:.4f}")
print(f"Fourth-order coefficient c4: {c4:.4e} (dimensionless)")
print(f"Second-subband shift / (m F^2 L^4): {second_subband:+.6f}")
print("InP film, rough material parameters")
print(f"Mass: {mass:.2f} electron masses; gap: {gap_eV:.2f} eV")
print(f"Thickness: {width:.1f} nm; field: {field_MV_cm:.2f} MV/cm")
print(f"Potential-energy slope F: {force:.4f} eV/nm")
print(f"Field strength f: {strength(width):.3f} (dimensionless)")
print(f"Field-free E1: {E1:.5f} eV; E2: {E2:.5f} eV")
print(f"Drop across film F*L: {force * width:.4f} eV")
print(f"Quadratic-law shift: {shift:.6f} eV")
print(f"Fourth-order correction: {fourth:+.6f} eV")
print(f"Hard-wall shift, all orders: {exact_shift(width):.6f} eV")
print(f"Level rise from lower corner: "
      f"{exact_shift(width) + force * width / 2:.5f} eV")
print(f"Mean displacement, linear: {displacement:.4f} nm "
      f"= {10 * displacement:.3f} angstrom")
for thickness in (thin, width, thick):
    print(f"L={thickness:.0f} nm: f={strength(thickness):.2f}, "
          f"law {law(thickness):.6f} eV, all orders "
          f"{exact_shift(thickness):.6f} eV")
print("Neglected effects, each added alone to the hard-wall film")
print(f"Oxide barrier: {barrier:.1f} eV, mass {oxide_mass:.2f}, "
      f"layer {oxide_width:.1f} nm")
print(f"Finite barrier: E1 {soft_E1:.5f} eV, shift {soft_shift:.6f} eV")
print(f"Effective thickness from E1: {effective_width:.3f} nm")
print(f"Law at effective thickness: {law(effective_width):.6f} eV")
print(f"Nonparabolicity alpha: {alpha:.3f} 1/eV")
print(f"Nonparabolic: E1 {bent[0]:.5f} eV, shift {bent_shift:.6f} eV")
print(f"Channel density: {sheet_cm2:.1e} cm^-2")
print(f"Channel charge: E1 {charged_E1:.5f} eV, "
      f"shift {charged_shift:.6f} eV")
print(f"Permittivities, film and oxide: {eps_film:.1f}, {eps_oxide:.1f}")
print(f"Image forces: E1 {image_E1:.5f} eV, "
      f"shift {image_field - image_E1:.6f} eV")
print(f"Thickness step: {thickness_step:.2f} nm; E1 change {step_E1:.5f} eV")
print(f"Law after thickness step: {law(width + thickness_step):.6f} eV")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Second/first population, Boltzmann: {excited_ratio:.5f}")
print(f"Occupation at subband edge: {edge_occupation:.4f}")
print(f"Oxide tunnelling factor: {transmission:.2e}")
print(f"Tunnelling level width, rough: {leak_width:.1e} eV")
print(f"Rough breakdown field: {breakdown_MV_cm:.2f} MV/cm")
print(f"Field / breakdown field: {field_MV_cm / breakdown_MV_cm:.2f}")
print("verified")
```

It prints:

```
Coefficient C: 0.0021945 (dimensionless)
C from Airy condition at f=0.2: 0.0021945
Share of C from second subband: 99.87 %
Fitted powers of m, F, L: 1.0000, 2.0000, 4.0000
Fourth-order coefficient c4: 1.7768e-07 (dimensionless)
Second-subband shift / (m F^2 L^4): +0.000654
InP film, rough material parameters
Mass: 0.08 electron masses; gap: 1.34 eV
Thickness: 10.0 nm; field: 0.10 MV/cm
Potential-energy slope F: 0.0100 eV/nm
Field strength f: 10.499 (dimensionless)
Field-free E1: 0.04700 eV; E2: 0.18802 eV
Drop across film F*L: 0.1000 eV
Quadratic-law shift: -0.002304 eV
Fourth-order correction: +0.000021 eV
Hard-wall shift, all orders: -0.002284 eV
Level rise from lower corner: 0.04772 eV
Mean displacement, linear: -0.4608 nm = -4.608 angstrom
L=5 nm: f=1.31, law -0.000144 eV, all orders -0.000144 eV
L=10 nm: f=10.50, law -0.002304 eV, all orders -0.002284 eV
L=20 nm: f=83.99, law -0.036864 eV, all orders -0.026995 eV
Neglected effects, each added alone to the hard-wall film
Oxide barrier: 2.5 eV, mass 0.20, layer 3.0 nm
Finite barrier: E1 0.03634 eV, shift -0.003744 eV
Effective thickness from E1: 11.373 nm
Law at effective thickness: -0.003854 eV
Nonparabolicity alpha: 0.632 1/eV
Nonparabolic: E1 0.04569 eV, shift -0.002592 eV
Channel density: 1.0e+11 cm^-2
Channel charge: E1 0.04912 eV, shift -0.002260 eV
Permittivities, film and oxide: 12.5, 9.0
Image forces: E1 0.04929 eV, shift -0.002265 eV
Thickness step: 0.29 nm; E1 change -0.00261 eV
Law after thickness step: -0.002583 eV
Temperature: 300 K; kT: 0.02585 eV
Second/first population, Boltzmann: 0.00428
Occupation at subband edge: 0.1093
Oxide tunnelling factor: 4.46e-10
Tunnelling level width, rough: 1.3e-11 eV
Rough breakdown field: 0.50 MV/cm
Field / breakdown field: 0.20
verified
```
